\section*{Correlated Carrier-Number and Mobility Noise in a MOS Transistor}

\section{Definitions and conventions}

Consider an n-channel MOS transistor of width $W$ and length $L$, with a small drain voltage $V_d$, so that the channel is uniform along its length. The oxide has thickness $t$, permittivity $\varepsilon_{ox}$ and capacitance per area $C=\varepsilon_{ox}/t$. The magnitudes of the inversion and depletion charges per area are $Q_i$ and $Q_d$, the band bending is $\psi$, and
\begin{equation}
I=\frac{W}{L}\,\mu Q_iV_d .
\label{current}
\end{equation}
Here $q>0$ is the elementary charge, $V_g$ the gate voltage and $V_{fb}$ the flat-band voltage. The transconductance $g=\partial I/\partial V_g$ is taken with trap occupancies frozen.

Charged centres of density $N_{sc}$ per area limit the effective mobility $\mu$ through
\begin{equation}
\frac1\mu=\frac1{\mu_b}+\alpha qN_{sc}.
\label{matth}
\end{equation}
Since $qN_{sc}$ is a charge per area, $\alpha$ has the unit V\,s/C. Let $s=+1$ for a trap that is neutral when empty and negative when filled (acceptor-like), and $s=-1$ for one that is positive when empty and neutral when filled (donor-like). Capture of $n$ electrons per area changes the oxide charge by $-qn$ in both cases, but changes $N_{sc}$ by $sn$. Define
\begin{equation}
x=\alpha\mu C\frac Ig>0 .
\label{xdef}
\end{equation}
Spectra are one-sided, $f$ is the frequency and $\omega=2\pi f$.

\section{The correlated-noise factor}

\begin{theorem}
Assume that
(i) the average channel is uniform and trap-induced changes are of first order;
(ii) equation \eqref{matth} holds, with $\mu_b$ and $\alpha$ depending on bias through $Q_i$ and $Q_d$ alone;
(iii) the traps lie at the oxide interface and share one sign $s$ and one $\alpha$.
Then
\begin{equation}
\boxed{\frac{S_I}{I^2}=\left(\frac gI\right)^2
\left(1+s\,\alpha\mu C\frac Ig\right)^2S_{V_{fb}} .}
\label{main}
\end{equation}
\end{theorem}

The proof needs the voltage produced by a trapped charge, the response of the current, and the passage from a uniform sheet of charge to one electron.

\begin{lemma}[Flat-band shift]
A sheet of $n$ trapped electrons per area at distance $z$ from the semiconductor shifts the flat-band voltage by
\begin{equation}
\delta V_{fb}=\frac{qn}{C}\left(1-\frac zt\right).
\label{shift}
\end{equation}
\end{lemma}

\begin{proof}
Count the oxide field as positive from gate to semiconductor. Between the sheet and the semiconductor, Gauss's law gives $(Q_i+Q_d)/\varepsilon_{ox}$. Between gate and sheet, field lines ending on the trapped electrons are added, giving $(Q_i+Q_d+qn)/\varepsilon_{ox}$. With $V_{fb}^0$ the flat-band voltage before trapping,
\begin{align}
V_g-V_{fb}^0
&=\psi+\frac{Q_i+Q_d}{\varepsilon_{ox}}z
+\frac{Q_i+Q_d+qn}{\varepsilon_{ox}}(t-z)\nonumber\\
&=\psi+\frac{Q_i+Q_d}{C}+\frac{qn}{C}\left(1-\frac zt\right).
\end{align}
The last term acts as an addition to $V_{fb}^0$.
\end{proof}

\begin{lemma}[Current response]
For interface traps,
\begin{equation}
\frac{\delta I}{I}=-\left(\frac gI+s\alpha\mu C\right)\delta V_{fb}
=-\frac gI(1+sx)\,\delta V_{fb}.
\label{response}
\end{equation}
\end{lemma}

\begin{proof}
The voltage balance fixes $\psi$, $Q_i$ and $Q_d$ as functions of $U=V_g-V_{fb}$. By assumption (ii), $\ln I$ is then a function of $U$ and $N_{sc}$, apart from the constant $\ln(WV_d/L)$. At fixed $V_g$, $\delta U=-\delta V_{fb}$, so
\begin{equation}
\frac{\delta I}{I}=-\left.\frac{\partial\ln I}{\partial U}\right|_{N_{sc}}\delta V_{fb}
+\left.\frac{\partial\ln I}{\partial N_{sc}}\right|_{U}\delta N_{sc}.
\end{equation}
The first derivative is $g/I$, because frozen traps keep $N_{sc}$ fixed. It already contains the change of $\mu_b$ with gate field, which must not be added again. For the second term, differentiate \eqref{matth} at fixed $U$:
\begin{equation}
-\frac{\delta\mu}{\mu^2}=\alpha q\,\delta N_{sc}=s\alpha qn
\quad\Longrightarrow\quad
\frac{\delta\mu}{\mu}=-s\alpha\mu qn=-s\alpha\mu C\,\delta V_{fb}.
\end{equation}
The last equality uses \eqref{shift} with $z=0$. At fixed $U$ the charge $Q_i$ does not change, so this is also the relative change of current. Adding the two terms gives \eqref{response}.
\end{proof}

\begin{lemma}[One electron]
To first order, one trapped electron changes the total current as a uniform sheet with $n=1/(WL)$ does, if its disturbance does not reach the channel edges.
\end{lemma}

\begin{proof}
Let the sheet conductivity be $\sigma_0+\delta\sigma(\mathbf r)$ and the conductance $G=I/V_d$. The dissipated power is $GV_d^2=\int\sigma E^2\,d^2r$. Its first-order change is
\begin{equation}
V_d^2\,\delta G=\int\delta\sigma\,E_0^2\,d^2r
+2\int\sigma_0\mathbf E_0\cdot\delta\mathbf E\,d^2r .
\end{equation}
Write $\delta\mathbf E=-\nabla\delta\phi$. The second integral vanishes after integration by parts: the current density $\sigma_0\mathbf E_0$ has no divergence, $\delta\phi=0$ at the contacts, and no current crosses the side edges. With $E_0=V_d/L$ and $G=\sigma_0W/L$,
\begin{equation}
\frac{\delta I}{I}=\frac{\delta G}{G}
=\frac1{WL}\int\frac{\delta\sigma}{\sigma_0}\,d^2r .
\end{equation}
In a uniform channel, the linear response $\delta\sigma$ to a local charge depends only on the distance vector from it. Its area integral therefore equals the response to a uniform sheet of unit density. Division by $WL$ proves the claim.
\end{proof}

\begin{proof}[Proof of the theorem]
By the third lemma, \eqref{response} holds at each instant for the sum of all trapped electrons, with $\delta V_{fb}(t)$ the sum of their shifts. The current fluctuation is thus the voltage fluctuation times one constant. A spectrum scales with the square of such a constant, which gives \eqref{main}.
\end{proof}

The same electron moves the channel charge and the mobility, so amplitudes add before they are squared. This produces the cross term $2sx$ in $(1+sx)^2=1+2sx+x^2$. For acceptor-like traps both effects lower the current on capture. For donor-like traps they oppose each other, and at $x=1$ the first-order current step of a trap vanishes; for $x>1$ capture raises the current.

\section{Mixed traps}

\begin{theorem}
Let independent interface traps $j$ have voltage spectra $S_j$, with $S_{V_{fb}}=\sum_jS_j$, and signed terms $x_j=s_j\alpha_j\mu CI/g$, where $\alpha_j$ is the scattering coefficient of trap $j$ and the contributions of all traps to $1/\mu$ add. With weights $w_j=S_j/S_{V_{fb}}$ and $\bar x=\sum_jw_jx_j$,
\begin{equation}
\frac{S_I}{I^2}=\left(\frac gI\right)^2
\left[(1+\bar x)^2+\sum_jw_j(x_j-\bar x)^2\right]S_{V_{fb}} .
\label{mixed}
\end{equation}
\end{theorem}

\begin{proof}
Each trap contributes $(g/I)^2(1+x_j)^2S_j$, and spectra of independent processes add. Write $1+x_j=(1+\bar x)+(x_j-\bar x)$, square, and average with the weights $w_j$. The cross term vanishes because $\sum_jw_j(x_j-\bar x)=0$.
\end{proof}

If the two kinds carry equal weight and have the same $|x_j|=x$, then $\bar x=0$ and the factor is $1+x^2$. The cross term disappears from the total although it is present for each trap.

\section{Flat-band noise of tunnelling traps}

Equation \eqref{main} does not depend on the shape of $S_{V_{fb}}$. A model of traps filled and emptied by tunnelling supplies its size. Let a trap have capture rate $c$ and emission rate $e$. Its probability $P$ of being filled obeys
\begin{equation}
\dot P=c(1-P)-eP=-\frac{P-p}{\tau},\qquad
p=\frac c{c+e},\quad \tau=\frac1{c+e}.
\end{equation}
Starting from a filled trap, $P-p=(1-p)e^{-t/\tau}$. The trap is filled initially with probability $p$, so the occupancy autocovariance is $p(1-p)e^{-t/\tau}$. The one-sided spectrum is
\begin{equation}
4\int_0^\infty p(1-p)e^{-t/\tau}\cos\omega t\,dt
=\frac{4p(1-p)\tau}{1+\omega^2\tau^2}.
\label{lor}
\end{equation}

Now take a uniform density $N_t$ per volume and energy, and $\tau=\tau_0e^{z/\lambda}$ independent of energy. In equilibrium $p$ is the Fermi function, for which $p(1-p)=-kT\,dp/dE$, so $\int p(1-p)\,dE=kT$. Since $dz=\lambda\,d\tau/\tau$,
\begin{equation}
\int\frac{4\tau}{1+\omega^2\tau^2}\,dz
=4\lambda\int_0^\infty\frac{d\tau}{1+\omega^2\tau^2}
=\frac{2\pi\lambda}{\omega}=\frac\lambda f .
\end{equation}
The limits $0$ and $\infty$ are justified if $\omega\tau_0\ll1$ and the slowest traps have $\omega\tau\gg1$. There are $WLN_t\,dE\,dz$ traps, each with voltage step $q/(WLC)$ when the lever factor $1-z/t$ is set to one. Hence
\begin{equation}
S_{V_{fb}}=\left(\frac q{WLC}\right)^2\frac{WL\,N_tkT\lambda}{f}
=\frac{q^2kTN_t\lambda}{WLC^2f}.
\label{flatband}
\end{equation}

\begin{remark}[Trap depth]
At depth $z$ the voltage part of the response is reduced by \eqref{shift}. If scattering is left unchanged, $1+sx$ becomes $1-z/t+sx$ relative to the interface-referred noise \eqref{flatband}. Noise at $f$ comes mainly from depths near $z_f=\lambda\ln[1/(\omega\tau_0)]$, where $\omega\tau=1$.
\end{remark}

\section{Weak and strong inversion}

In weak inversion $Q_i\propto e^{q\psi/kT}$, and $Q_d\propto\sqrt\psi$ gives $dQ_d/d\psi=Q_d/(2\psi)$. Differentiating $U=\psi+(Q_i+Q_d)/C$,
\begin{equation}
dU=\left(1+\frac{Q_d}{2\psi C}\right)d\psi+\frac{dQ_i}{C},
\qquad d\psi=\frac{kT}{q}\,d\ln Q_i .
\end{equation}
If the bias dependence of mobility is neglected, $I/g=dU/d\ln Q_i$, so
\begin{equation}
\frac Ig\simeq n_s\frac{kT}{q}+\frac{Q_i}{C},
\qquad n_s=1+\frac{Q_d}{2\psi C}.
\label{weak}
\end{equation}
Then $x\simeq\alpha\mu(Cn_skT/q+Q_i)$, which is small whenever $\alpha\mu Cn_skT/q\ll1$ and $\alpha\mu Q_i\ll1$. The noise reduces to $(g/I)^2S_{V_{fb}}$.

In strong inversion, constant mobility and $dQ_i/dU=C$ would give $CI/g=Q_i$ and $x=\alpha\mu Q_i$. More generally,
\begin{equation}
\frac{CI}{g}=\frac{C}{d\ln Q_i/dU+d\ln\mu/dU}.
\end{equation}
A mobility that falls with bias makes this larger than $Q_i$. So does $dQ_i/dU<C$, which holds because $\psi$ and $Q_d$ also rise with $U$. For acceptor-like traps the response coefficient is $g/I+\alpha\mu C$. When $g/I$ becomes much smaller than $\alpha\mu C$, the normalized noise tends to $(\alpha\mu C)^2S_{V_{fb}}$ instead of continuing to fall as $(g/I)^2$. This limit is not a constant level, because $\mu$ itself falls with bias, and a device need not reach it: in the example below, with constant $\alpha$, the noise is 4.7 times the limit at 16 V and still 1.6 times at an oxide field of 9 MV/cm, close to breakdown.

\section{Example: a GaN transistor with an SiO$_2$ gate oxide}

The example is a lateral inversion-channel GaN transistor at 300 K with $t=50$ nm, $W=20\ \mu$m, $L=10\ \mu$m and $V_d=10$ mV. The charges are
\begin{equation}
Q_i=qDkT\ln\!\left[1+e^{q(\psi-\psi_0)/kT}\right],\qquad
Q_d=\sqrt{2q\varepsilon_sN_A\psi},
\end{equation}
with $D=m/(\pi\hbar^2)$, $m=0.2\,m_e$, semiconductor permittivity $\varepsilon_s=9\varepsilon_0$, acceptor density $N_A=10^{17}$ cm$^{-3}$ and $\psi_0=3.2$ V. This large band bending reflects the wide gap of GaN; the source is assumed to supply the electrons. The background mobility is $\mu_b=\mu_{\max}/(1+F/F_0)$, where $F=(Q_d+Q_i/2)/\varepsilon_s$, $\mu_{\max}=250$ cm$^2$/Vs and $F_0=1$ MV/cm. Fixed scatterers have density $10^{12}$ cm$^{-2}$, and $\alpha=10^4$ V\,s/C. The traps are acceptor-like, with $N_t=10^{18}$ cm$^{-3}$eV$^{-1}$ and $\tau_0=10^{-10}$ s. They are given the same constant $\alpha$ as the fixed scatterers, a simplification examined in the last section. The tunnelling probability into an oxide barrier of height $B$ with electron mass $m_{ox}$ falls as $e^{-z/\lambda}$ with $\lambda=\hbar/(2\sqrt{2m_{ox}B})$; for $B=2.5$ eV and $m_{ox}=0.4\,m_e$ this gives $\lambda=0.0976$ nm.

One electron shifts $V_{fb}$ by $1.16\ \mu$V. The volume $WL\lambda$ is $1.95\times10^{-14}$ cm$^3$ and $kT=0.02585$ eV, so $WL\lambda N_tkT\simeq505$. At 10 Hz,
\begin{equation}
S_{V_{fb}}=(1.16\times10^{-6}\ \mathrm V)^2\,\frac{505}{10\ \mathrm{Hz}}
\simeq6.8\times10^{-11}\ \mathrm{V^2/Hz}.
\end{equation}
With $U$ measured from the initial flat-band voltage, the device model gives:

\begin{center}
\begin{tabular}{ccccc}
$U$ (V) & $\mu$ (cm$^2$/Vs) & $g/I$ (V$^{-1}$) & $x$ & $(1+x)^2$\\
7 & 143 & 22.2 & 0.0044 & 1.01\\
9 & 136 & 0.548 & 0.172 & 1.37\\
12 & 127 & 0.190 & 0.463 & 2.14\\
16 & 117 & 0.0949 & 0.853 & 3.43
\end{tabular}
\end{center}

At 16 V, $CI/g=0.728\ \mu$C/cm$^2=7.28\times10^{-3}$ C/m$^2$, whereas $Q_i=0.594\ \mu$C/cm$^2$. Therefore
\begin{align}
x&=10^4\times0.0117\times7.28\times10^{-3}\simeq0.85,\\
\frac{S_I}{I^2}&=(0.0949)^2\times3.43\times6.79\times10^{-11}
\simeq2.1\times10^{-12}\ \mathrm{Hz^{-1}}.
\end{align}
With this $\alpha$ for the traps, a trap density inferred from number fluctuations alone would be 3.4 times too large. Omitting just the cross term would give a factor 1.73; donor-like interface traps with the same $x$ would give 0.022. This near-cancellation is sensitive to small corrections: the reduced voltage shift of traps inside the oxide alone changes it to 0.012. One capture changes the current by 0.20 ppm at 16 V and by 26 ppm at 7 V. At 7 V, equation \eqref{weak} gives $I/g=44.9$ mV, in agreement with the device solution. At this bias the channel is not strictly uniform: $V_d$ is $0.39\,kT/q$, so $Q_i$ falls by 31\% from source to drain, and \eqref{current} with the source value of $Q_i$ gives a current about 20\% too high. The local relative response changes by only 1.2\%, so this variation hardly affects the normalized noise. Random placement of the fixed charges matters far more. At 7 V few carriers screen them, and $10^{12}$ cm$^{-2}$ of them at 3 nm from the electrons give an rms potential of about 85 mV, more than three times $kT/q$. The 7 V values therefore describe an ideal uniform channel; in a real one the current follows uneven paths and the steps differ from trap to trap. In a linear estimate the rms variation of the electron density is still about 55 to 80\% of its mean at 9 V and 16 to 28\% at 16 V; the lower values place all electrons in a thin sheet 3 nm from the charges, the higher ones spread them over the depth of the channel. The uniform-channel values at 9 V are therefore approximate too.

The response \eqref{response}, with the depth correction, was tested against a device solution containing an explicit trapped sheet. The test covered the four biases, both signs $s$, depths of 0 and 5 nm, and both constant and charge-dependent $\alpha$. The largest difference was $1.3\times10^{-7}$ of $(q/C)(g/I)$. Equation \eqref{mixed}, with total variances in place of spectra, was tested at 16 V by enumerating the states of six independent traps with occupancies $0.5,0.3,0.6,0.2,0.8,0.4$ and $x_j/x=1,-1,0.5,-0.5,1.5,1$. The weights are proportional to $p_j(1-p_j)$, so $\bar x=0.379$ and the variance is 0.526. The formula gives $1.379^2+0.526=2.43$, as does the enumeration.

\section{Conditions in a real device}

The parameters are rough values for such a GaN device, not a fit to one. The factor is sensitive to $\alpha$: halving $x$ at 16 V, with $\mu$ and $I/g$ held fixed, lowers the factor from 3.43 to 2.03. Real carriers also screen the charges. Replacing $\alpha$ by $\alpha/(1+Q_i/Q_0)$ for all scatterers, with an illustrative $Q_0=1\ \mu$C/cm$^2$, gives 2.41 at the same gate voltage. Both changes are far larger than that from a quantum-confinement shift of the band edge, which gives 3.33. The oxide field lowers the tunnelling barrier at the trap, which lengthens the decay and raises $S_{V_{fb}}$ by about 12\% at 16 V and 3\% at 7 V; the table and \eqref{flatband} leave this out. If scattering is left unchanged, trap depth lowers the 16 V noise by 4\%.

Scattering does change, however, because the Coulomb potential of a trapped charge weakens with distance from the channel. A screened Born estimate at 16 V, with the electrons spread over the depth of the channel, gives a trap at the active depth of 1.8 nm only between 0.1 and 0.2 of the scattering coefficient of one at the interface. If $\alpha=10^4$ V\,s/C is the interface value, the factor then falls from 3.43 to about 1.2. In the same estimate, the interface value itself falls by a factor of about two to four from 9 V to 16 V, depending on how scattering is averaged over energy, and is roughly $2\times10^3$ V\,s/C at 16 V. Stronger screening and faster carriers both contribute to this fall. These numbers depend on the assumed electron distribution: a thin sheet 3 nm from the interface gives at 16 V a depth ratio near 0.3, a factor near 1.45 and an interface value below $6\times10^2$ V\,s/C, with a fall by five to eight from 9 V. The table therefore illustrates the formula for a given $\alpha$; the factor of a real device with traps inside the oxide may be much closer to one. An assumed access resistance of 100 ohm is 1.4\% of the total resistance, so it lowers the relative current fluctuation by 1.4\% and its spectrum by about 2.7\%.

A slow gate sweep does not measure the frozen-trap $g$. For a 1 s sweep, with the same $\tau_0$ at both biases, traps that followed the surface potential alone would give a measured slope of 0.77 of $g$ at 7 V and 0.994 of it at 16 V. The oxide field also shifts the level of a trap at depth $z$. Including this shift leaves the ratio at 0.77 at 7 V but lowers it to 0.97 at 16 V, where the surface potential hardly moves. If $\tau_0$ instead grew as $1/Q_i$ from its value at 16 V, because fewer electrons are available for capture, the ratio at 7 V would be 0.84. Using the slow value 0.77 at 7 V would lower the predicted noise to about $0.77^2\simeq0.59$ of the value obtained with the frozen-trap $g$.

At 16 V the oxide field is 2.6 MV/cm, below the rough 10 MV/cm breakdown scale of good SiO$_2$, and ideal Fowler--Nordheim tunnelling is negligible beside the drain current. At 400 K, with band and mobility parameters held fixed, the factor is 3.44, almost unchanged, while \eqref{flatband} raises $S_{V_{fb}}$ by one third; the real temperature dependence of mobility is left out.

The first-order area average fails if one charge strongly blocks a narrow or already uneven current path. The step then depends on the trap's position, and a single factor for the whole channel is no longer justified. The remaining values are in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
GaN MOSFET, rough typical inputs
T = 300 K; oxide = 50 nm; W = 20 um; L = 10 um
relative permittivity: oxide 3.9, GaN 9.0
masses / m_e: GaN 0.2, oxide 0.4
acceptors = 1.0e+17 cm^-3; band bending = 3.2 V
maximum mobility = 250 cm2/Vs; halving field = 1.0 MV/cm
alpha = 1.0e+04 V s/C; fixed scatterers = 1.0e+12 cm^-2
trap density = 1.0e+18 cm^-3 eV^-1
barrier = 2.5 eV; tau0 = 1.0e-10 s; f = 10 Hz
drain voltage = 10 mV
C = 0.0691 uF/cm2; tunnelling length = 0.0976 nm
flat-band noise S_Vfb = 6.7894e-11 V^2/Hz
one-electron flat-band step = 1.1599 uV
Vg-Vfb[V] Qi[uC/cm2] C*I/g[uC/cm2] mu[cm2/Vs] g/I[1/V]
  7.0     0.00012     0.00310    143.05   22.24952
  9.0     0.11738     0.12604    136.49    0.54795
 12.0     0.32066     0.36280    127.48    0.19036
 16.0     0.59369     0.72793    117.15    0.09488
Vg-Vfb[V] x (1+x)^2 S_I/I^2[1/Hz] one-electron |dI/I|[ppm]
  7.0   0.00444   1.00890  3.3909e-08   25.9228
  9.0   0.17203   1.37366  2.8002e-11    0.7449
 12.0   0.46250   2.13890  5.2624e-12    0.3229
 16.0   0.85279   3.43282  2.0979e-12    0.2039
weak inversion: slope factor = 1.6686; I/g = 44.945 mV; estimate = 44.897 mV
Strong inversion below: Vg-Vfb = 16 V
(1+x)^2 = 3.4328; 1+x^2 = 1.7272; (1-x)^2 = 0.0217
enumerated factor: common = 3.4328; mixed = 2.4276
mixed traps: mean x = 0.3790; var x = 0.5259
worst trap-response error = 1.3e-07 (relative)
Neglected effects
active trap depth = 1.843 nm; noise ratio with depth = 0.9606
factor with Boltzmann statistics = 3.4307
factor with confinement shift = 3.3275
Fermi energy = 44.4 meV; subband gap = 177.6 meV; second share = 0.306 %
factor with screening charge 1 uC/cm2 = 2.4105
factor at 400 K, mobility parameters held = 3.4420
drain/source noise amplitude: weak = 1.0124; strong = 1.0013
channel = 7189 ohm; access = 100 ohm; access share = 1.37 %
1 s sweep: trap depth = 2.247 nm; slow capacitance / C = 0.5213
slow/frozen g: weak = 0.7681; strong = 0.9940
oxide field = 2.552 MV/cm; GaN surface field = 1.106 MV/cm
drain current = 1.3911 uA; tunnelling gate/drain current = 1.3e-22
\end{verbatim}
